# One-Way Thermal Injection Velocity of Nondegenerate Electrons

## Problem

Electrons enter a short transistor channel from a source contact, which is in thermal equilibrium at \(T=300\) K. They must pass over a potential barrier, and they cross it without collisions. Their band is parabolic with effective mass \(m=0.19\,m_e\), where \(m_e\) is the free-electron mass, and the states at the top of the barrier are sparsely filled, so that Boltzmann statistics apply. The transport direction is \(x\).

(a) Estimate the mean velocity of the forward-moving electrons at the barrier top by scaling.

(b) Calculate this velocity, called the injection velocity \(v_{\rm inj}\), exactly within the model.

(c) Find how the mean velocity of all electrons at the barrier top is related to \(v_{\rm inj}\) when some electrons also move backwards.

(d) For a two-dimensional channel, find the electron density at which the Boltzmann result ceases to be reliable.

The mass is a model parameter. SI units are used, with the main velocities also given in cm/s and sheet densities in cm\(^{-2}\).

## First estimate by scaling

For a nondegenerate gas in a parabolic band, the distribution of velocities depends on the thermal energy \(k_BT\) and the mass \(m\). The density multiplies the whole distribution and cancels from a mean. Planck's constant sets the number of states per unit volume, which is also a common factor. The one velocity that can be formed from \(k_BT\) and \(m\), up to a pure number, is

\[
v_0=\sqrt{\frac{k_BT}{m}} .
\]

The inputs are

\[
k_BT=4.142\times10^{-21}\ \text{J},\qquad
m=1.731\times10^{-31}\ \text{kg},
\]

and therefore

\[
\frac{k_BT}{m}=2.393\times10^{10}\ \text{m}^2/\text{s}^2,
\qquad v_0=1.547\times10^{5}\ \text{m/s}.
\]

This velocity has a definite meaning. Equipartition gives \(\tfrac12 m\langle v_x^2\rangle=\tfrac12k_BT\), so \(v_0\) is the root-mean-square value of the component \(v_x\). Since \(v_x^2\) is the same for \(v_x\) and \(-v_x\), the forward half of the distribution has the same mean square as the whole.

The sign of the error can be found before any integral is done. Let \(\langle\dots\rangle_+\) be a mean over the forward-moving electrons. A variance cannot be negative, so

\[
\langle v_x^2\rangle_+-\langle v_x\rangle_+^2\ge 0
\quad\Longrightarrow\quad
\langle v_x\rangle_+\le v_0 .
\]

The forward electrons do not all have the same speed, so the inequality is strict. The estimate is too high, by a factor that scaling cannot supply.

## Exact solution

### The quantity to be averaged

Consider a plane perpendicular to \(x\). During a short time \(dt\), an electron with velocity \(v_x>0\) crosses the plane if it starts within the distance \(v_x\,dt\) behind it. If \(dn\) is the density of electrons with velocities in a small interval around \(v_x\), their contribution to the flux is \(v_x\,dn\). Summing over the forward-moving electrons gives the one-way flux \(F_+\), while their density is \(n_+\):

\[
F_+=\int_{v_x>0}v_x\,dn,\qquad
n_+=\int_{v_x>0}dn,\qquad
v_{\rm inj}=\frac{F_+}{n_+}.
\]

The denominator is the density of the forward-moving electrons, not the total density. This convention fixes a factor of two, as will be seen below.

At the barrier top the forward-moving electrons have a thermal distribution even though they do not collide there. In collisionless steady motion, the occupation of a state is carried unchanged along a trajectory, and the total energy is conserved. A forward trajectory at the highest point of the potential can be followed back to the source without meeting a turning point. Its occupation is therefore the equilibrium occupation of the source at the same total energy. This argument treats the motion along \(x\) classically and leaves out tunnelling through the barrier.

### Removing the transverse motion

Take first a two-dimensional channel. The kinetic energy is

\[
E=\frac{m}{2}\left(v_x^2+v_y^2\right),
\]

and the Boltzmann occupation is proportional to \(e^{-E/k_BT}\). For a parabolic band \(v_x=\hbar k_x/m\), so equal areas in wavevector space correspond to equal areas in velocity space. All constant factors cancel between \(F_+\) and \(n_+\), which leaves

\[
v_{\rm inj}=
\frac{\displaystyle\int_0^\infty dv_x\,v_x e^{-mv_x^2/2k_BT}
\int_{-\infty}^{\infty}dv_y\,e^{-mv_y^2/2k_BT}}
{\displaystyle\int_0^\infty dv_x\,e^{-mv_x^2/2k_BT}
\int_{-\infty}^{\infty}dv_y\,e^{-mv_y^2/2k_BT}} .
\]

The two integrals over \(v_y\) are equal and cancel. A third direction would add another equal pair, and a one-dimensional channel has none. The injection velocity of a nondegenerate gas is thus the same in one, two and three dimensions. If the mass along \(y\) differed from that along \(x\), the \(y\) integrals would change but would still cancel; the mass that matters here is the one along the transport direction.

### The two integrals

Write \(v\) for \(v_x\). In the numerator, set \(u=mv^2/(2k_BT)\). Then \(du=(m/k_BT)\,v\,dv\), or \(v\,dv=(k_BT/m)\,du\), and

\[
A=\int_0^\infty v\,e^{-mv^2/2k_BT}\,dv
=\frac{k_BT}{m}\int_0^\infty e^{-u}\,du
=\frac{k_BT}{m}.
\]

The denominator requires the Gaussian integral \(G=\int_0^\infty e^{-w^2}dw\). Its square is an integral over a quarter plane, which polar coordinates make elementary:

\[
G^2=\int_0^{\pi/2}d\varphi\int_0^\infty r\,e^{-r^2}dr
=\frac{\pi}{2}\cdot\frac12=\frac{\pi}{4},
\qquad G=\frac{\sqrt\pi}{2}.
\]

With \(v=w\sqrt{2k_BT/m}\),

\[
B=\int_0^\infty e^{-mv^2/2k_BT}\,dv
=\sqrt{\frac{2k_BT}{m}}\;\frac{\sqrt\pi}{2}
=\sqrt{\frac{\pi k_BT}{2m}} .
\]

The quotient is

\[
v_{\rm inj}=\frac{A}{B}
=\frac{k_BT}{m}\sqrt{\frac{2m}{\pi k_BT}}
=\sqrt{\frac{2k_BT}{\pi m}} .
\]

### The number

The numerator is \(A=2.393\times10^{10}\) m\(^2\)/s\(^2\), already found in the estimate. The denominator is \(B=1.939\times10^5\) m/s. Hence

\[
v_{\rm inj}=\frac{2.393\times10^{10}}{1.939\times10^{5}}\ \text{m/s}
=1.234\times10^5\ \text{m/s}
=1.234\times10^7\ \text{cm/s}.
\]

To the two digits with which the mass is given, the injection velocity is \(1.2\times10^7\) cm/s. The further digits are kept for comparisons within the model.

## Backward-moving electrons

### Equilibrium and drain bias

Let \(n_-\) be the density of backward-moving electrons at the barrier top, and let their mean speed also be \(v_{\rm inj}\). The mean velocity of all electrons is the net flux divided by the total density:

\[
\bar v=\frac{n_+v_{\rm inj}-n_-v_{\rm inj}}{n_++n_-}
=v_{\rm inj}\,\frac{1-r}{1+r},
\qquad r=\frac{n_-}{n_+}.
\]

In a ballistic channel the backward-moving electrons come from the drain. A drain voltage \(V\) lowers the drain Fermi level by \(qV\) relative to that of the source, where \(q\) is the elementary charge. In Boltzmann statistics this multiplies the occupation of every backward state by \(e^{-qV/k_BT}\), relative to the forward state of equal energy. The shape of the distribution is unchanged, so the assumption of equal mean speeds holds, and \(r=e^{-qV/k_BT}\). Multiplying numerator and denominator by \(e^{qV/2k_BT}\) gives

\[
\bar v=v_{\rm inj}\,
\frac{e^{qV/2k_BT}-e^{-qV/2k_BT}}{e^{qV/2k_BT}+e^{-qV/2k_BT}}
=v_{\rm inj}\tanh\frac{qV}{2k_BT}.
\]

For \(qV\gg k_BT\) the backward half is empty and \(\bar v\to v_{\rm inj}\). In this limit the injection velocity is the mean velocity of all electrons at the barrier top. For \(qV\ll k_BT\) the mean is \(\bar v\approx v_{\rm inj}\,qV/(2k_BT)\), which vanishes at equilibrium.

Equilibrium also shows why the density must be specified. The net flux is then zero, but the one-way flux is not. With \(n=n_++n_-=2n_+\),

\[
\frac{F_+}{n}=\frac{v_{\rm inj}}{2}
=\sqrt{\frac{k_BT}{2\pi m}}
=6.17\times10^6\ \text{cm/s}.
\]

This is the velocity to use when a one-way flux is calculated from the total equilibrium density. It describes the same flux as \(v_{\rm inj}\), divided by twice the density.

### A quasi-ballistic channel

Suppose now that the drain bias is large, but that a fraction \(R\) of the injected flux is scattered back to the source. If the returning electrons have the same mean speed as the injected ones, then \(n_-=Rn_+\), so \(r=R\) and

\[
\bar v=v_{\rm inj}\,\frac{1-R}{1+R}.
\]

Backscattering acts twice. It lowers the net flux by the factor \(1-R\), and the returning electrons raise the density by the factor \(1+R\). At a fixed injected flux the current falls by the first factor alone. If the gate instead holds the total density at the barrier top fixed, the current is proportional to \(\bar v\) and falls by the full ratio. The equal-speed assumption is part of this simple model: if the returning electrons have lost energy, or if the probability of being scattered back depends on energy, their mean speed can be different, and \(n_-\) must be found from their own distribution.

## When Boltzmann statistics fail

### Density and flux with Fermi–Dirac occupation

Take a two-dimensional channel with one occupied subband, one valley, two spin states and the same mass in both directions. Let \(E\) be the energy above the subband bottom \(E_0\), let \(E_F\) be the source Fermi level, and define

\[
u=\frac{E}{k_BT},\qquad
z=e^{(E_F-E_0)/k_BT},\qquad
f=\frac{1}{1+e^u/z}=\frac{z e^{-u}}{1+z e^{-u}} .
\]

The Boltzmann limit is \(z\ll1\), where \(f\approx ze^{-u}\).

There are \(2/(2\pi)^2\) states per unit area of the channel and unit area of wavevector space. The forward half plane covers an angle \(\pi\), and \(k\,dk=(m/\hbar^2)\,dE\). Thus

\[
n_+=\frac{2}{4\pi^2}\,\pi\int_0^\infty k\,f\,dk
=N_+\int_0^\infty f\,du,
\qquad N_+=\frac{mk_BT}{2\pi\hbar^2}.
\]

Because \(f=-\dfrac{d}{du}\ln(1+ze^{-u})\), the integral gives

\[
n_+=N_+\ln(1+z).
\]

For the flux, the integrand contains \(v_x=(\hbar k/m)\cos\theta\), where \(\theta\) is the angle from the \(x\) axis. The integral of \(\cos\theta\) from \(-\pi/2\) to \(\pi/2\) is 2, and \(\hbar k/m=\sqrt{2k_BTu/m}\). Therefore

\[
F_+=\frac{2}{4\pi^2}\cdot2\cdot\frac{mk_BT}{\hbar^2}
\sqrt{\frac{2k_BT}{m}}\int_0^\infty\sqrt u\,f\,du
=N_+v_{\rm inj}\,\frac{2}{\sqrt\pi}\int_0^\infty\sqrt u\,f\,du .
\]

The last form follows on inserting \(N_+\) and \(\sqrt{2k_BT/m}=\sqrt\pi\,v_{\rm inj}\). Here and below, \(v_{\rm inj}\) denotes the Boltzmann value.

### The first correction

For \(z<1\) the occupation can be expanded as \(f=ze^{-u}-z^2e^{-2u}+\dots\). The flux then needs, for \(s=1\) and \(s=2\), the integral

\[
\int_0^\infty\sqrt u\,e^{-su}du
=\frac{2}{s^{3/2}}\int_0^\infty w^2e^{-w^2}dw
=\frac{2}{s^{3/2}}\cdot\frac{G}{2}
=\frac{\sqrt\pi}{2s^{3/2}} .
\]

The substitution was \(u=w^2/s\), and integration by parts gave half the Gaussian integral \(G\). To second order in \(z\),

\[
F_+=N_+v_{\rm inj}\left(z-\frac{z^2}{2^{3/2}}\right),\qquad
n_+=N_+\left(z-\frac{z^2}{2}\right).
\]

Dividing, and using \(1/(1-z/2)=1+z/2+O(z^2)\), gives the mean forward velocity

\[
\frac{F_+}{n_+}=v_{\rm inj}
\left[1+\left(\frac12-\frac{1}{2^{3/2}}\right)z+O(z^2)\right],
\qquad \frac12-\frac1{2^{3/2}}=0.1464 .
\]

The correction is positive. Relative to the Boltzmann weight \(ze^{-u}\), the Fermi–Dirac weight contains the factor \(1/(1+ze^{-u})\), which increases with energy. The exclusion principle thins out the low-energy states most strongly and shifts the mean towards faster electrons. This argument does not require small \(z\).

### Three densities

For the given mass and temperature, \(N_+=1.026\times10^{12}\) cm\(^{-2}\). A chosen forward density fixes \(z=e^{n_+/N_+}-1\). The mean velocity was then obtained by numerical integration of the Fermi–Dirac density and flux over the half plane \(k_x>0\), using Gauss–Legendre quadrature.

| \(n_+\) (cm\(^{-2}\)) | \(z\) | mean velocity / \(v_{\rm inj}\) | first-order formula |
|---|---|---|---|
| \(10^{10}\) | 0.0098 | 1.001 | 1.001 |
| \(10^{11}\) | 0.102 | 1.014 | 1.015 |
| \(10^{12}\) | 1.65 | 1.147 | 1.242 |

At \(10^{10}\) cm\(^{-2}\) the gas is nondegenerate for practical purposes. At \(10^{11}\) cm\(^{-2}\) the mean velocity lies 1.4% above \(v_{\rm inj}\). At \(10^{12}\) cm\(^{-2}\), close to \(N_+\), it lies 15% above and equals \(1.42\times10^7\) cm/s. The first-order formula overestimates the correction there, and \(z=1.65\) is outside the range \(z<1\) in which the expansion was made. The condition for the Boltzmann result is therefore \(n_+\ll N_+\).

The lowest density also gives a current. With an empty backward half, the current per channel width has magnitude

\[
J=q\,n_+v_{\rm inj}
=q\,(10^{14}\ \text{m}^{-2})(1.234\times10^5\ \text{m/s})
=1.98\ \text{A/m}.
\]

In the opposite limit, \(E_F-E_0\gg k_BT\), the states are filled up to \(u_F=(E_F-E_0)/k_BT\). The integrals become \(\int f\,du=u_F\) and \(\int\sqrt u\,f\,du=\tfrac23u_F^{3/2}\), so

\[
\frac{F_+}{n_+}
=v_{\rm inj}\,\frac{4}{3\sqrt\pi}\sqrt{u_F}
=\frac{4}{3\pi}\,v_F,
\qquad v_F=\sqrt{\frac{2(E_F-E_0)}{m}} .
\]

The temperature has dropped out at fixed \(E_F-E_0\). The velocity is now set by the filling of the band, and the scaling argument based on \(k_BT\) and \(m\) alone no longer applies.

## Comparison of the estimate and the exact result

The exact nondegenerate result can be written as

\[
v_{\rm inj}=\sqrt{\frac2\pi}\;v_0=0.798\,v_0 .
\]

Scaling gave \(1.547\times10^5\) m/s, and the calculation gave \(1.234\times10^5\) m/s. The estimate is 25% too high relative to the exact value, with the sign that the variance argument required. The spread of the forward velocities accounts for the difference:

\[
\langle v_x^2\rangle_+-\langle v_x\rangle_+^2
=\frac{k_BT}{m}\left(1-\frac2\pi\right)>0 .
\]

The dependence on temperature and mass was already correct in the estimate. Ratios between two nondegenerate parabolic channels therefore need no integral: doubling the mass along \(x\) at fixed temperature divides the injection velocity by \(\sqrt2\), and doubling the temperature at fixed mass multiplies it by \(\sqrt2\).

The integrals supply the factor \(\sqrt{2/\pi}\), which depends on the Gaussian shape of the velocity distribution. A band that departs from a parabola within a few \(k_BT\) of its bottom changes that shape and the relation between velocity and wavevector. Both the factor and the simple scaling with \(T/m\) can then fail, even at low density.
